\section*{Carbon Left Beyond Carbon Monoxide in Methane and Carbon Dioxide Feeds}

\section{Four units of flow, eight orders of magnitude}

Feed a reactor with 48 sccm of methane and 52 sccm of carbon dioxide, and let the gas reach equilibrium at 2300 K and 50 Torr without forming soot. The model described below leaves about $4\times10^{-8}$ sccm of carbon in hydrocarbons. Replace 4 sccm of the carbon dioxide by methane, with total flow, temperature and pressure held fixed, and the hydrocarbons hold 4.00 sccm of carbon. The amount has grown by a factor of about $10^8$.

Here sccm means standard cubic centimetres per minute, at $0\,^\circ$C and 1 atm. A flow of carbon atoms is quoted in the same unit, one atom counting as one gas particle.

Two things produce the jump. Atom counting fixes a difference between carbon and oxygen, and chemistry prevents the two from remaining apart.

\section{First contribution: counting atoms}

Take one mole of feed, with $x$ mol of CH$_4$ and $1-x$ mol of CO$_2$. Every feed molecule carries one carbon atom, and each CO$_2$ carries two oxygen atoms:
\begin{equation}
C=x+(1-x)=1,\qquad O=2(1-x),\qquad H=4x .
\end{equation}
Let $n_i$ be the moles of species $i$ after reaction, and $h$ the moles of carbon atoms in oxygen-free molecules, the hydrocarbons. With no solid present, the balances are
\begin{align}
h+n_{\rm CO}+n_{\rm CO_2}&=1,\\
n_{\rm CO}+2n_{\rm CO_2}+n_{\rm H_2O}+n_{\rm OH}+n_{\rm O}+2n_{\rm O_2}&=2(1-x).
\end{align}
Subtract the second from the first. The CO terms cancel, and one CO$_2$ term survives with a minus sign:
\begin{equation}
h-u=2x-1,\qquad
u=n_{\rm CO_2}+n_{\rm H_2O}+n_{\rm OH}+n_{\rm O}+2n_{\rm O_2}.
\label{eq:identity}
\end{equation}
The quantity $u$ is the oxygen not paired with a carbon atom. A CO$_2$ molecule counts once in it, because one of its two oxygens is already matched by its own carbon.

Equation (\ref{eq:identity}) holds for any mixture of these species, reacted or not. By itself it does not forbid hydrocarbons at $x<1/2$; it says that they must then coexist with unpaired oxygen. The unreacted feed is such a case, with $h=x$ and $u=1-x$.

Now let CO form until one partner runs out. Each step lowers $h$ and $u$ by one together, as in
\begin{equation}
{\rm CH_4+CO_2\rightarrow 2\,CO+2\,H_2}.
\label{eq:reform}
\end{equation}
The difference $h-u$ stays fixed while the smaller quantity falls to zero. If $x>1/2$, then $u=0$ and $h=2x-1$. If $x\le1/2$, then $h=0$ and $u=1-2x$. Together,
\begin{equation}
h=\max(0,\,2x-1).
\label{eq:rule}
\end{equation}
Multiplying by the total feed flow $F=F_{\rm CH_4}+F_{\rm CO_2}$ gives, for a methane surplus,
\begin{equation}
F(2x-1)=2F_{\rm CH_4}-F=F_{\rm CH_4}-F_{\rm CO_2}.
\end{equation}
For the example this is $52-48=4$ sccm.

The phrase ``carbon monoxide binds all the oxygen'' therefore needs a condition. It is possible only for $x\ge1/2$, where there is enough carbon. Below that, some oxygen must go elsewhere. At $x=0.48$ the equilibrium model described below puts 0.031 mol into H$_2$O, and the CO yield is 0.991 mol. Its molecular energies are rough; more accurate data give 0.033 and 0.993 mol. Since hydrocarbons are negligible there, the missing carbon, 0.009 mol in the model, is in CO$_2$. It lies outside CO, but it is fully oxidized and is not a hydrocarbon supply for the film.

Added hydrogen enters neither the carbon nor the oxygen balance, so it leaves the rule unchanged as long as the conversion to CO remains nearly complete.

\section{Second contribution: why the pairs combine}

The strength of the CO bond is an incomplete explanation. At 2300 K, with each species at 50 Torr, reaction (\ref{eq:reform}) has, per reaction event,
\begin{equation}
\Delta G=\Delta H-T\Delta S=2.53-7.60=-5.07\ {\rm eV}.
\end{equation}
The reaction absorbs energy. It runs forward because two molecules become four, and the entropy term is three times the energy cost.

Treating $\Delta H$ and $\Delta S$ as constants would make $\Delta G$ vanish at
\begin{equation}
T\simeq\frac{2.53}{7.60/2300}\ {\rm K}\simeq766\ {\rm K}.
\end{equation}
With their temperature dependence included, the change of sign comes near 790 K.

In hot gas with a carbon surplus the main hydrocarbon is acetylene: in the example its flow is 2.00 sccm, which carries nearly all of the 4.00 sccm of carbon. The relevant competition is therefore
\begin{equation}
{\rm H_2O+\tfrac12 C_2H_2\rightarrow CO+\tfrac32H_2},
\qquad \Delta G=0.21-3.28=-3.07\ {\rm eV}.
\label{eq:exchange}
\end{equation}
Again entropy decides.

\section{How sharp is the threshold?}

The equilibrium model treats H, O, H$_2$, O$_2$, OH, H$_2$O, CO, CO$_2$, CH$_3$, CH$_4$, C$_2$H$_2$ and C$_2$H$_4$ as ideal gases, and its hot-gas part allows no solid. At fixed temperature and pressure the Gibbs energy is stationary, so $\sum_i\mu_i\,dn_i=0$ for every change that conserves atoms. For reaction (\ref{eq:exchange}) this means
\begin{equation}
\mu_{\rm CO}+\tfrac32\mu_{\rm H_2}-\mu_{\rm H_2O}-\tfrac12\mu_{\rm C_2H_2}=0 .
\end{equation}
In an ideal gas $\mu_i=\mu_i^{P}+kT\ln x_i$, where $\mu_i^{P}$ is the value for pure $i$ at the total pressure and $x_i$ is the mole fraction. The $\mu_i^{P}$ combine to $\Delta G$, and exponentiation gives
\begin{equation}
\frac{x_{\rm CO}\,x_{\rm H_2}^{3/2}}{x_{\rm H_2O}\,x_{\rm C_2H_2}^{1/2}}
=e^{-\Delta G/kT}=e^{3.07/0.1982}\simeq5.3\times10^{6}.
\label{eq:mass}
\end{equation}

\emph{Equal flows.} The gas is nearly half CO and half H$_2$, so the numerator is about $0.5^{5/2}=0.177$. Write $y=x_{\rm C_2H_2}$. Equation (\ref{eq:identity}) gives $h=u$. If water is the main carrier of unpaired oxygen, then $x_{\rm H_2O}=2y$, because each acetylene holds two carbons. Hence
\begin{equation}
2y^{3/2}\simeq\frac{0.177}{5.3\times10^6}=3.3\times10^{-8}
\quad\Rightarrow\quad y\simeq6.5\times10^{-6}.
\end{equation}
One mole of feed becomes about two moles of gas, so $h\simeq2\times2y=2.6\times10^{-5}$ mol. The full calculation gives $3.0\times10^{-5}$. The estimate leaves out dissociated hydrogen, which lowers $h$ slightly, and the other carriers of oxygen, which raise it by more.

\emph{Surplus methane, $x=0.52$.} Now acetylene is fixed by counting: 0.02 mol in about 2 mol of gas, or $y=0.01$. With $x_{\rm CO}\simeq0.48$ and $x_{\rm H_2}\simeq0.51$,
\begin{equation}
x_{\rm H_2O}\simeq\frac{0.48\times0.51^{3/2}}{5.3\times10^6\times\sqrt{0.01}}
\simeq3.3\times10^{-7},
\end{equation}
or about $6.6\times10^{-7}$ mol. The full result is $6.3\times10^{-7}$ mol. Oxygen outside CO is negligible, as the counting rule assumed.

The molecular energies in the model are rough inputs. In eight random trials they were moved by up to 0.1 eV per molecule, at $x=0.45$, 0.50 and 0.52. The largest departure from rule (\ref{eq:rule}) was $5\times10^{-5}$ mol per mole of feed. The threshold at 2300 K thus follows from atom counting and a large equilibrium constant, and does not depend on a delicate choice of energies. The trace of hydrocarbon below the threshold is more sensitive: energy errors of this size can change the factor of $10^8$ quoted at the start by roughly a factor of ten either way.

The exclusion of solid carbon also matters. At 2300 K the 52/48 gas has about twice the carbon activity of graphite. If soot formed until equilibrium was reached, only about 0.9 of the 4.00 sccm would remain in hydrocarbons. The rule therefore describes gas that reacts fully but leaves the hot zone before soot forms.

\section{Third contribution: temperature}

If the gas is cooler, the entropy term shrinks. Keeping equal flows, 50 Torr and no solid, the equilibrium values are:
\begin{center}
\begin{tabular}{ccc}
\hline
$T$ (K) & oxygen in CO & $h$ (mol/mol feed)\\
\hline
700 & 20\% & 0.40\\
900 & 92\% & 0.044\\
1100 & 99.6\% & 0.0024\\
1500 & 99.99\% & $9\times10^{-5}$\\
\hline
\end{tabular}
\end{center}
These values use the model's rough energies. More accurate molecular data raise the last three values of $h$ by up to about 15\% and the first oxygen share to 22\%, which leaves the trend unchanged.

At 700 K the premise has failed: much carbon remains in hydrocarbons without any methane surplus, and by (\ref{eq:identity}) an equal amount of unpaired oxygen remains beside it. The rule belongs to gas that has been hot long enough to react and has not re-equilibrated at a much lower temperature.

\section{Fourth contribution: carbon taken from CO}

At the substrate, here at 1100 K, CO can itself deposit carbon:
\begin{equation}
{\rm 2\,CO\rightarrow C+CO_2},\qquad {\rm CO+H_2\rightarrow C+H_2O}.
\end{equation}
Let $d$ be the moles of solid carbon per mole of feed. It joins $h$ in the carbon balance, so (\ref{eq:identity}) becomes
\begin{equation}
d=2x-1+u-h .
\end{equation}
Every carbon atom taken from CO leaves one unpaired oxygen behind, which raises $u$.

For equal flows, the model with its rough energies gives gas equilibrated at 1100 K without a solid a carbon activity of 2.8 relative to diamond. It is supersaturated, and equilibrium with diamond would deposit 0.58 sccm of carbon. Saturation is already reached at $x=0.497$, slightly below one half. For the 52/48 feed the deposit is 4.54 sccm, of which 4.00 is the counted surplus and 0.54 is the net term $u-h$.

These corrections are uncertain. More accurate molecular data and diamond energy bring the equal-flow activity down to about 1.1 and the deposit to about 0.1 sccm or less, so the gas is close to saturation and the excess found above is not established. The saturation point then lies so near $x=1/2$ that its side is undecided. For the 52/48 feed the same data give a deposit of about 4.0 sccm, so the net term $u-h$ nearly vanishes. In the rough model, lowering the assumed binding energy of diamond by 0.1 eV per atom removes the equal-flow deposit altogether, while raising it by 0.1 eV increases the deposit to 1.8 sccm. All these deposits describe equilibrium with diamond, whereas graphite is the stabler solid at these pressures. Diamond growth depends on surface kinetics that this calculation omits, so a carbon surplus does not by itself guarantee diamond instead of soot.

\section{Fifth contribution: gas that misses the hot zone}

Suppose a fraction $\beta$ of the feed reaches the substrate unreacted, while the rest obeys (\ref{eq:rule}). Then
\begin{equation}
h=\beta x+(1-\beta)\max(0,2x-1).
\end{equation}
For equal flows the second term vanishes. With $\beta=0.05$, chosen for illustration, the 100 sccm feed supplies $0.05\times50=2.5$ sccm of carbon as methane. An equal flow of unreacted CO$_2$ comes with it, so (\ref{eq:identity}) is respected. The assumption of complete conversion has failed.

\section{Weighing the contributions}

The counted surplus of the 52/48 feed is 4.00 sccm. Against it stand these amounts of carbon for a 100 sccm feed:
\begin{center}
\begin{tabular}{lc}
\hline
effect & sccm of C\\
\hline
hot-gas residue, equal flows & 0.003\\
diamond from CO at 1100 K, equal flows, rough model & 0.6 (0 to 1.8)\\
the same with more accurate data & about 0.1 or less\\
opposite 1\% errors in the two flows, 52/48 & 1.0\\
5\% unreacted feed, equal flows & 2.5\\
\hline
\end{tabular}
\end{center}
The flow error follows from $0.01\times52+0.01\times48=1.00$ sccm. It is 25\% of the surplus, because the surplus is a small difference of two large flows. Incomplete conversion at the assumed 5\% is the largest entry. The chemical residue in fully reacted hot gas is negligible beside the surplus. The diamond deposit at equal flows stays below that largest entry throughout the range shown, but its place among the smaller entries is uncertain, since the range reaches zero.

The surplus also sets a scale for growth. It supplies $1.79\times10^{18}$ carbon atoms per second. Diamond has eight atoms in a cubic cell of edge 0.357 nm, hence $1.76\times10^{23}$ atoms per cm$^3$. If all the surplus landed on a substrate 50 mm across, of area 19.6 cm$^2$, the growth rate would be
\begin{equation}
\frac{1.79\times10^{18}\times3600}{1.76\times10^{23}\times19.6}\ {\rm cm/h}
\simeq1.9\times10^{-3}\ {\rm cm/h}=19\ \mu{\rm m/h}.
\end{equation}
This is a ceiling for the counted surplus alone; carbon from CO or from unreacted methane would add to the supply.

The pressure, temperatures and substrate size are rough values chosen to represent microwave plasma growth of diamond. A film growing at 2 $\mu$m/h, for example, would use only about a tenth of the surplus, and the rest would leave with the exhaust. A real plasma has steep temperature gradients, and some gas can pass around it, so complete conversion cannot be taken for granted. Electron impact can also keep the composition, atomic hydrogen in particular, away from the thermal equilibrium assumed here. If 5\% of the feed escaped reaction, the hydrocarbon carbon of the 52/48 feed would rise from 4.0 to $0.05\times52+0.95\times4.0=6.4$ sccm. The actual fraction depends on the reactor and is not predicted here.

For gas that has fully reacted near 2300 K without forming soot, and in which CO does not feed the film, methane must exceed carbon dioxide if hydrocarbons are to carry carbon to the diamond in more than trace amounts. Near equal flows, flow errors and unreacted feed can be comparable with the surplus itself. Unreacted methane supplies carbon on both sides of equal flows, so the counting rule locates the threshold of the fully reacted gas, and does not by itself tell which feeds grow diamond in a real reactor. The numerical output lists the values for the other feeds.

\section*{Calculated quantities}
\begin{verbatim}
Feed: CH4 52, CO2 48 sccm
Pressure: 50 Torr
Gas, substrate temperature: 2300, 1100 K
Feed atoms C, O, H per feed molecule: [1.   0.96 2.08]
Surplus carbon by counting: 4.00 sccm of C atoms
Surplus error, 1% opposite flow errors: 1.00 sccm
Surplus carbon rate: 1.791e+18 atoms/s
Substrate diameter: 50 mm; area 19.63 cm2
Diamond lattice constant (rough): 0.357 nm
Diamond atom density: 1.758e+23 cm^-3
Growth ceiling, all surplus used: 18.68 um/h
Hot gas: CH4 share, rule, hydrocarbon C, CO, H2O (mol/mol feed)
  0.30  0.000  4.210e-12  0.8446  2.407e-01
  0.45  0.000  1.163e-10  0.9760  7.512e-02
  0.48  0.000  3.879e-10  0.9911  3.080e-02
  0.50  0.000  2.999e-05  1.0000  2.342e-05
  0.52  0.040  4.000e-02  0.9600  6.283e-07
  0.60  0.200  2.000e-01  0.8000  2.625e-07
  0.80  0.600  6.000e-01  0.4000  9.751e-08
Example: share of oxygen in CO 100.000 %
Example: C2H2 flow 1.999 sccm
Worst rule error, energies moved <=0.1 eV: 4.83e-05 mol/mol
Reaction energies at gas temperature and 50 Torr each species:
  CH4+CO2->2CO+2H2: dH 2.53, TdS 7.60, dG -5.07 eV
  H2O+C2H2/2->CO+3H2/2: dH 0.21, TdS 3.28, dG -3.07 eV
Reforming dG changes sign at 792 K
Equal flows, gas only: T (K), O share in CO, hydrocarbon C (mol/mol)
  700  0.2016  4.044e-01
  900  0.9184  4.377e-02
  1100  0.9960  2.388e-03
  1500  0.9999  8.558e-05
  2300  1.0000  2.999e-05
Neglected effects:
  Equal flows, hot gas: 0.0030 sccm C
  Carbon activity vs diamond, equal flows: 2.82
  Diamond threshold at substrate: CH4 share 0.4971
  Equilibrium diamond, equal flows: 0.58 sccm C
  Same, diamond energy -/+0.1 eV: 0.00, 1.83 sccm C
  Equilibrium diamond, example: 4.54 sccm C
  5% unreacted equal feed: 2.50 sccm C in CH4
\end{verbatim}
